# Choosing a threshold extraction that ignores series resistance and first-order mobility loss

In a charge-sheet calculation of a transistor with a 2.5 nm oxide, the total series resistance is raised from 0 to 60 Ω and nothing else is changed. The threshold read from the tangent at peak transconductance falls from 0.480 to 0.452 V, a shift of 28 mV. The threshold read from the same device by extrapolating $I/\sqrt{g_m}$ stays at 0.492 V and moves by about 0.05 mV. Both readings are quoted after subtracting the drain-bias correction $mV_D/2$ derived below. Yet the conventional threshold, which counts only the depletion charge when the surface potential reaches its inversion value, is 0.400 V. Why is one reading so steady, and why does it still differ from 0.400 V by 92 mV?

The setting at issue is the threshold extraction applied to a computed or measured transfer curve. It has three parts: the function that is extrapolated, the gate window of the fit, and the gate increment used for the derivative. The analysis below shows what each controls.

## The device behind the setting

Take an n-channel transistor with its source terminal and body grounded and a small fixed drain bias $V_D$. SI equations are used. The inversion charge per area, divided by the oxide capacitance $C_{ox}$, is called $q$ and has the unit volt.

In strong inversion, let the surface potential be pinned at $2\phi_F+V$, where $V$ is the local channel potential and $\phi_F=(kT/e)\ln(N_A/n_i)$ for acceptor density $N_A$ and intrinsic density $n_i$. The gate voltage beyond flat band then supplies the surface potential, the depletion charge and the inversion charge:

$$q=V_G-V_{FB}-2\phi_F-V-\gamma\sqrt{2\phi_F+V},\qquad \gamma=\frac{\sqrt{2e\epsilon_{Si}N_A}}{C_{ox}}.$$

For small $V$, $\sqrt{2\phi_F+V}\simeq\sqrt{2\phi_F}+V/(2\sqrt{2\phi_F})$. Collecting terms gives

$$q=V_G-V_T-mV,$$

$$V_T=V_{FB}+2\phi_F+\gamma\sqrt{2\phi_F},\qquad m=1+\frac{\gamma}{2\sqrt{2\phi_F}}.$$

The excess of $m$ over one is the body effect: raising the channel potential widens the depletion layer and takes charge from the channel.

Equal constant resistances $R/2$ lie at source and drain. The ends of the channel are therefore at $IR/2$ and $V_D-IR/2$, and the drop along it is $V'=V_D-IR$. Let $\bar q$ be the average of $q$ over this range of $V$, and let the mobility be $\mu_0/(1+\theta_0\bar q)$, uniform along the channel. Current continuity, $I\,dx=W\mu C_{ox}\,q\,dV$, integrates over the length $L$ to

$$I=\frac{\beta\bar q\,V'}{1+\theta_0\bar q},\qquad \beta=\frac{\mu_0C_{ox}W}{L}.$$

## Why the resistance leaves the average charge alone

Because $q$ is linear in $V$, its average is its value at the midpoint potential:

$$\frac12\left[\frac{IR}{2}+V_D-\frac{IR}{2}\right]=\frac{V_D}{2}.$$

The source resistor raises one end of the channel and the drain resistor lowers the other by the same amount. Hence

$$\bar q=u\equiv V_G-V_T-\frac{mV_D}{2},$$

with no $IR$ term. This includes the body effect of the raised source, since $m$ multiplies the whole channel potential.

The resistance now enters through $V'$ alone. Multiply the current equation by its denominator and collect $I$:

$$I(1+\theta_0u)=\beta u(V_D-IR)\;\Rightarrow\; I=\frac{\beta V_Du}{1+\theta u},\qquad \theta=\theta_0+\beta R.$$

Series resistance and first-order mobility degradation thus have the same dependence on gate voltage. One transfer curve at fixed $V_D$ gives their sum and cannot separate them. Devices of several lengths can, if they share $\theta_0$ and $R$: $\theta$ plotted against $\beta$ then has slope $R$.

## The function whose zero stays put

At fixed $V_D$, $du/dV_G=1$, so

$$g_m=\frac{dI}{dV_G}=\beta V_D\frac{(1+\theta u)-\theta u}{(1+\theta u)^2}=\frac{\beta V_D}{(1+\theta u)^2}.$$

The current carries one factor $1+\theta u$ in its denominator and the transconductance carries two. The square root of $g_m$ therefore has just the factor needed:

$$Y\equiv\frac{I}{\sqrt{g_m}}=\sqrt{\beta V_D}\left(V_G-V_T-\frac{mV_D}{2}\right).$$

Within this model the result is exact. Both $\theta_0$ and $R$ are absent from the slope as well as from the zero. The zero lies at $V_T+mV_D/2$, so $mV_D/2$ has to be subtracted.

A tangent to the current itself behaves differently. Measured from the correct zero, it crosses the axis at

$$u-\frac{I}{g_m}=u-u(1+\theta u)=-\theta u^2.$$

For $\theta=0$ the two readings agree. For $\theta u\gg1$ the current saturates at $\beta V_D/\theta=V_D/(R+\theta_0/\beta)$. The transconductance then falls as $1/u^2$, and $Y$, though still linear in principle, rests on a small derivative.

## Running the extraction

The example has $L=0.2$ µm, $W=10$ µm, $\mu_0=300$ cm²/Vs, $V_D=50$ mV, $T=300$ K, $N_A=3\times10^{17}$ cm⁻³ and $n_i=10^{10}$ cm⁻³. The chosen unknowns are $V_T=0.400$ V, $\theta_0=0.30$ V⁻¹ and $R=30$ Ω. These give $\beta=20.72$ mA/V² and $\beta R=0.622$ V⁻¹, so $\theta=0.922$ V⁻¹. With $m=1.121$, the drain correction $mV_D/2$ is 28.0 mV. The currents were found by solving the channel integral together with the resistor drops.

The procedure is:

1. Tabulate $I(V_G)$ at fixed $V_D$ and form $g_m$ by central differences.
2. Form $Y$ and fit a line over a window in strong inversion.
3. Subtract $mV_D/2$ from its zero, and obtain $\beta$ as the squared slope divided by $V_D$.
4. Obtain $\theta$ from $\theta=\beta V_D/I-1/u$, which is the current formula rearranged.

At $V_G=0.90$ V, $I=0.3407$ mA and $g_m=0.5032$ mS, so

$$Y=\frac{3.407\times10^{-4}}{\sqrt{5.032\times10^{-4}}}=0.01519\ \mathrm{A^{1/2}V^{1/2}}.$$

The window runs from 0.70 to 1.20 V, where $Y$ rises from 0.008753 to 0.024845 in the same unit. These end points alone give a slope of $0.016092/0.50=0.03218$ and a zero at $0.70-0.008753/0.03218=0.428$ V. The fit to all 26 points gives 0.42805 V. Subtracting 0.02803 V leaves $V_T=0.4000$ V. The slope returns $\beta=0.032185^2/0.050=20.72$ mA/V², and the last step returns $\theta=0.921$ V⁻¹.

In the middle of this window, at $V_G=0.95$ V, $u=0.522$ V. A tangent to the current there misses the zero by $-0.922\times0.522^2=-0.251$ V.

## The gate increment: truncation against noise

For a central difference with increment $s$, the numerator of $I(u+s)-I(u-s)$, apart from $\beta V_D$, is

$$(u+s)(1+\theta u-\theta s)-(u-s)(1+\theta u+\theta s)=2s(1+\theta u)-2\theta us=2s.$$

The denominator is the product of $1+\theta u+\theta s$ and $1+\theta u-\theta s$. Dividing by $2s$,

$$g_m^{(s)}=\frac{\beta V_D}{(1+\theta u)^2-\theta^2s^2}.$$

The difference slightly overestimates $g_m$ and lowers $Y$, relatively more at small $u$. The fitted zero moves upward, here by 0.024 mV for $s=20$ mV.

Noise costs more. If each current has an independent relative error $\varepsilon$, and the two currents in the difference are taken as nearly equal, the relative error of $g_m$ is about

$$\frac{\sqrt2\,\varepsilon I}{2s\,g_m}=\frac{\varepsilon\,u(1+\theta u)}{\sqrt2\,s}.$$

For $\varepsilon=0.1\%$ at mid-window this is 2.7%. The square root halves its effect on $Y$. The resulting standard deviation of the fitted zero is 3.5 mV, both from linear error propagation and from random trials.

For data with this noise, a 20 mV increment is not too coarse. Differencing over twice the interval halves the noise of each $g_m$ and raises the truncation error about fourfold, to some 0.1 mV. The standard deviation of the fitted zero falls by less than half, from 3.5 to 2.3 mV, because nearby differences share current readings and their errors are correlated. This advice assumes $\theta s\ll1$ and a charge that is nearly linear over the interval. For smooth computed currents a smaller increment is appropriate.

## A charge that is not linear in gate voltage

Pinning the surface potential is an approximation. Suppose instead that the mid-channel charge is any smooth function $q(V_G)$, and neglect its curvature over the small drain drop. With $q'=dq/dV_G$,

$$I=\frac{\beta V_Dq}{1+\theta q},\qquad g_m=\frac{\beta V_Dq'}{(1+\theta q)^2},\qquad Y=\sqrt{\beta V_D}\,\frac{q}{\sqrt{q'}}.$$

The parameters $\theta_0$ and $R$ still cancel, but $Y$ need not be straight. The tangent to the current crosses zero at $V_G-(q/q')(1+\theta q)$, which keeps $\theta$. The gate voltage of peak $g_m$ also depends on $\theta$. This is the contrast seen in the opening figures.

Those figures use a surface potential $\psi$ that is free to rise. For ionized acceptors and Boltzmann electrons, with $\phi_t=kT/e$, Poisson's equation reads

$$\frac{d^2\psi}{dz^2}=\frac{eN_A}{\epsilon_{Si}}\left[1+e^{(\psi-2\phi_F-V)/\phi_t}\right].$$

Here $V$ is the electron quasi-Fermi potential, so the current includes diffusion. Multiplying by $2\,d\psi/dz$ and integrating from the neutral body gives the squared surface field. Small terms from holes and from electrons deep in the body are dropped. Gauss's law at the oxide then gives

$$V_G-V_{FB}-\psi=\gamma\sqrt{\psi+\phi_te^{(\psi-2\phi_F-V)/\phi_t}},$$

where $\psi$ now denotes the surface value. Removing the depletion part leaves $q=V_G-V_{FB}-\psi-\gamma\sqrt\psi$.

Write $\psi=2\phi_F+V+\delta$. To first order in $V$ and $\delta$,

$$q=V_G-V_T-mV-m\,\delta(q).$$

At mid-channel, $\delta$ is 109 mV at the bottom of the window and 159 mV at the top. The linear estimate of $q$ is therefore $0.272-1.121\times0.109=0.150$ V at the bottom and $0.772-1.121\times0.159=0.594$ V at the top. A line through these two values reaches zero about 0.10 V above $V_T+mV_D/2$. The factor $1/\sqrt{q'}$ raises $Y$ more at the bottom, where $q'$ is smaller, and so pulls the zero down somewhat. The full fit gives 92 mV.

This answers the second opening question. The $Y$ threshold describes the extrapolated strong-inversion charge, whereas 0.400 V is the gate voltage for $\psi=2\phi_F$ at the source with the inversion charge left out. Keeping that charge in the Gauss's-law equation above raises this voltage by $\gamma(\sqrt{2\phi_F+\phi_t}-\sqrt{2\phi_F})\simeq(m-1)\phi_t$, only about 3 mV. The hole term dropped from that equation contributes $-\phi_t$ under the root and cancels even this shift. The steadiness of the $Y$ threshold does not make it equal to the $2\phi_F$ threshold.

The slope suffers too. Part of each gate increment raises $\psi$ instead of adding charge, and the apparent $\beta$ is 0.81 of its true value. A mobility taken from this slope would be low by 19%, even with $C_{ox}$, $W$ and $L$ known. If devices of several lengths are used to separate $\theta_0$ from $R$, the charge-sheet currents still return $R=30$ Ω when $\theta$ is plotted against the extracted $\beta$ (against the true $\beta$ the slope is about 24 Ω), but the intercept gives 0.14 V⁻¹ instead of $\theta_0=0.30$ V⁻¹.

The small residual motion of the $Y$ threshold also has a source in the model. The average of a curved $q(V)$ differs from its midpoint value by about $(d^2q/dV^2)V'^2/24$, and $V'$ depends on $R$.

## The window: second-order mobility and variable resistance

Let the mobility denominator gain a term $\theta_2u^2$. With $D=1+\theta u+\theta_2u^2$,

$$I=\frac{\beta V_Du}{D},\qquad g_m=\beta V_D\frac{D-u(\theta+2\theta_2u)}{D^2}=\beta V_D\frac{1-\theta_2u^2}{D^2},$$

$$Y=\sqrt{\beta V_D}\,\frac{u}{\sqrt{1-\theta_2u^2}}.$$

The linear term still cancels; the quadratic one does not. Differentiation gives $dY/du=\sqrt{\beta V_D}(1-\theta_2u^2)^{-3/2}$, so a tangent to $Y$ crosses zero at

$$u-\frac{Y}{dY/du}=u-u(1-\theta_2u^2)=\theta_2u^3.$$

For a fit over a window with centre $c$ and half-width $h$, expand $Y/\sqrt{\beta V_D}\simeq u+\theta_2u^3/2$ and put $u=c+hx$, with $-1\le x\le1$. The least-squares line replaces $x^2$ by $1/3$ and $x^3$ by $3x/5$, so

$$u^3\to c^3+ch^2+\left(3c^2+\tfrac35h^2\right)(u-c).$$

To first order, the zero is minus half of $\theta_2$ times this line evaluated at $u=0$:

$$\Delta V\simeq\frac{\theta_2}{2}\left[3c^3+\tfrac35ch^2-c^3-ch^2\right]=\theta_2c\left(c^2-\frac{h^2}{5}\right).$$

Here $c=0.522$ V and $h=0.250$ V. For $\theta_2=0.05$ V⁻² the estimate is 6.8 mV, as is the fitted error.

This value is mild for silicon. Suppose the mobility instead varies as $1/[1+(E/E_0)^{1.6}]$, a common empirical form with $E_0\simeq0.67$ MV/cm, where $E$ is the field in silicon due to the depletion charge and half the inversion charge. A quadratic fit to its denominator over this window gives $\theta_2\simeq0.4$ V⁻², and with linear charge the fitted zero moves by 53 mV. A constant resistance still cancels, but the curvature of the mobility law does not.

A resistance that falls with gate voltage as $R-\rho u$, still shared equally, changes $\beta Ru$ into $\beta Ru-\beta\rho u^2$. It acts as $\theta_2=-\beta\rho$. For $\rho=5$ Ω/V the estimate is $-14.1$ mV and the fit gives $-13.9$ mV. Constancy of the resistance therefore matters more here than its size.

The cubic growth favours a low window, while the turn-on of the charge, most strongly curved at low overdrive, favours a high one if a straight line is the aim. Fitting the two halves of the window separately tests the straightness. For linear charge and $\theta_2=0$ the two zeros agree. In the charge-sheet device the upper half gives a zero 23 mV higher. The formula above gives a rise of about 11 mV for linear charge with $\theta_2=0.05$ V⁻². A drift therefore reveals curvature without naming its cause, and opposite curvatures may hide each other.

## Unequal contacts and velocity saturation

For unequal constant resistances with sum $R$, the midpoint potential rises by $I(R_S-R_D)/2$. The average charge becomes $v=u-\kappa I$, with $\kappa=m(R_S-R_D)/2$. Let $g_0=\beta V_D/(1+\theta v)^2$ be the derivative of $I$ with respect to $v$. The chain rule gives $g_m=g_0(1-\kappa g_m)$, so $g_m=g_0/(1+\kappa g_0)$ and

$$Y=\sqrt{\beta V_D}\,v\sqrt{1+\kappa g_0}.$$

The loss in $v$ and the gain in the square root partly compensate. To first order in $\kappa$, use $I\simeq g_0u(1+\theta u)$:

$$\frac{Y}{\sqrt{\beta V_D}}\simeq u-\kappa\beta V_Df,\qquad f=\frac{u(\tfrac12+\theta u)}{(1+\theta u)^2}.$$

The tangent's zero is displaced by $\kappa\beta V_D(f-u\,df/du)$. Since $f-u\,df/du=-u^2\,d(f/u)/du$, this equals

$$\frac{\kappa\beta V_D}{\theta}\left(\frac{\theta u}{1+\theta u}\right)^3.$$

With all 30 Ω at the source, $\kappa=16.8$ Ω and the mid-window estimate is 0.65 mV. The fit gives 0.57 mV. For these values asymmetry is a minor error.

Velocity saturation adds $\lambda V'$ to the mobility denominator, with $\lambda=\mu_0/(v_{sat}L)$. If $R=0$, then $V'=V_D$ and the added term is constant: the zero is unchanged and the apparent $\beta$ is divided by $1+\lambda V_D$. With resistance, $V'$ falls as the current grows and the cancellation is incomplete. For $v_{sat}=10^7$ cm/s, $\lambda V_D=0.075$. The zero then moves by 1.5 mV, and the apparent $\beta$ is 0.94 of its true value.

## What carries over to silicon devices

The parameters are round values in the rough range of a silicon transistor with this oxide thickness. The resistance corresponds to 300 Ω µm of width. Of the changes tried here, the charge law matters most for the threshold: replacing the linear law by the charge sheet moves the result by 92 mV relative to the $2\phi_F$ definition. Integrating the electron density over depth, with holes included, gives 88 mV instead. The charge sheet itself omits confinement, degeneracy and the depletion of a polysilicon gate. A rough estimate with one subband in a triangular well and fixed depletion charge, fitted over $q=0.20$ to 0.70 V rather than over the gate window, gives an apparent $\beta$ of 0.79 of its true value and a half-window drift of 18 mV. With higher subbands included and a depletion charge that follows the surface potential, the same kind of well gives about 0.7 and roughly 26 mV over the gate window. It also places the extrapolated threshold about 0.14 V above the $2\phi_F$ value, instead of 0.09 V. The triangular well is itself approximate, so these figures indicate size only, but they show that the 92 mV belongs to the charge-sheet model and should not be used as a correction for a real device. At the top of the window the oxide field is about 4 MV/cm with the linear charge law and 3.3 MV/cm with the charge sheet. A semiclassical tunnelling estimate, with an electron mass in the oxide of 0.4 free-electron masses, puts the gate current near $10^{-8}$ of the drain current. Taking 0.3 or 0.5 instead changes this by a factor of 20 to 30, so it is only a rough indication that the gate current is small.

## Selecting the setting

Use the $Y$ extrapolation when thresholds are compared between devices whose constant series resistance or first-order mobility loss may differ. Differences in the curvature of the mobility law are not removed. Keep $V_D$ small and fixed, use the same overdrive window throughout, and subtract $mV_D/2$. Report the half-window difference beside the threshold.

If the quantity wanted is the gate voltage at which $\psi=2\phi_F$, compute it from the surface potential, because the extrapolated value carries the offset derived above. If the resistance depends on gate voltage, estimate $\beta\rho c(c^2-h^2/5)$ before reading meaning into shifts of that size.

## Computed values

```
temperature 300 K, thermal voltage 25.85 mV
oxide 2.5 nm, L 0.2 um, W 10 um
doping 3.0e+17 cm^-3, n_i 1.0e+10 cm^-3
mu0 300 cm2/Vs, v_sat 1.0e+07 cm/s
Cox 1.381 uF/cm2, gamma 0.2285 V^0.5
2phi_F 0.8902 V, body factor m 1.1211
chosen V_T 0.400 V, V_D 50 mV, m*V_D/2 28.03 mV
beta 20.719 mA/V2, theta0 0.30 1/V, R 30 ohm
beta*R 0.6216 1/V, total theta 0.9216 1/V
window V_G 0.70 to 1.20 V, step 20 mV
window u 0.2720 to 0.7720 V, centre 0.5220, half 0.2500 V
V_G 0.70 V: I 0.2253 mA, gm 0.6625 mS, Y 0.008753 A^0.5 V^0.5
V_G 0.90 V: I 0.3407 mA, gm 0.5032 mS, Y 0.015190 A^0.5 V^0.5
V_G 1.20 V: I 0.4673 mA, gm 0.3537 mS, Y 0.024845 A^0.5 V^0.5
fitted slope 0.032185 A^0.5 V^-0.5, zero 0.42805 V
extracted V_T 0.40002 V, error 0.0240 mV
extracted beta 20.718 mA/V2, theta 0.9213 1/V
tangent to I at V_G 0.95 V: error -251.1 mV
theta2 0.05 1/V2: fitted zero error 6.78 mV, estimate 6.78 mV
theta2 tangent to Y at V_G 0.95 V: error 7.11 mV
R falling 5 ohm/V: error -13.90 mV, estimate -14.06 mV
all R at source: error 0.57 mV
velocity saturation: mu0*V_D/(v_sat*L) 0.0750, zero error 1.488 mV
velocity saturation: apparent beta / beta 0.9403
noise 0.1 % of I: zero sigma 3.47 mV (trials), 3.47 mV (linear)
charge sheet, theta0 = R = 0: Y threshold 0.49161 V
charge sheet, R 0 ohm: Y 0.49161 V, peak-gm 0.48047 V
charge sheet, R 30 ohm: Y 0.49163 V, peak-gm 0.46115 V
charge sheet, R 60 ohm: Y 0.49166 V, peak-gm 0.45218 V
charge sheet spread: Y 0.0486 mV, peak-gm 28.29 mV
charge sheet: Y threshold above 2phi_F threshold 91.6 mV
surface potential above 2phi_F: 109.2 to 159.1 mV
charge sheet: apparent beta / beta 0.8131
charge sheet: upper minus lower half-window zero 22.70 mV
triangular well: Airy number 2.33811, by diagonalization 2.33810
subband level at q 0.20, 0.70 V: 98.0, 144.6 meV
one subband: apparent beta / beta 0.7915
one subband: upper minus lower half-window zero 18.06 mV
oxide field at window top 3.95 MV/cm
tunnelling estimate: barrier 3.1 eV, oxide mass 0.4 m_e
gate current 6.7e-12 A, over drain current 1.4e-08
```
